# Single-Defect Breakdown Probability of an Ultrathin Oxide in the Sphere Model: verification in Python

```python
"""
Result under test: defect spheres of radius r have Poisson-distributed centres
of density rho in an oxide 0 < z < d of lateral area A. For r <= d <= 2r the
probability that at least one sphere alone reaches both interfaces is
    P1 = 1 - exp(-rho*A*(2*r - d)).
Also tested: the mean number N2 of overlapping pairs that join the interfaces
when neither sphere does so alone,
    N2 = rho^2*A*pi*h^2*(3*r^2 - h^2/6),   h = d - r.
Lengths are in nm and defect densities in nm^-3 unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.sparse.csgraph import connected_components
from scipy.stats import gamma, norm, poisson

rng = np.random.default_rng(20417)
NM3_PER_CM3 = 1e21


def bridge_probability(density, area, radius, thickness):
    return -np.expm1(-density * area * (2 * radius - thickness))


def window_width(radius, thickness):
    """Width of the bridging window for any positive thickness."""
    return np.maximum(0.0, np.minimum(radius, thickness)
                      - np.maximum(0.0, thickness - radius))


def mean_pairs(density, area, radius, thickness):
    h = thickness - radius
    return density**2 * area * np.pi * h**2 * (3 * radius**2 - h**2 / 6)


def bridging_fraction(radius, thickness, points=200000):
    """Fraction of centre heights whose sphere reaches both planes."""
    z = (np.arange(points) + 0.5) * thickness / points
    return np.mean((z - radius <= 0) & (z + radius >= thickness))


# Example inputs: rough values for an ultrathin SiO2 interfacial layer
r = 0.45
d = 0.70
side = 100.0
area = side**2
rho_cm3 = 2e17
rho = rho_cm3 / NM3_PER_CM3

# Window width inside and outside the permitted thickness range
for thickness in (0.30, 0.45, 0.55, 0.70, 0.85, 1.00):
    counted = thickness * bridging_fraction(r, thickness)
    assert abs(counted - window_width(r, thickness)) < 2e-5
    if r <= thickness <= 2 * r:
        assert abs(counted - (2 * r - thickness)) < 2e-5
# The simple width is wrong below r and above 2r
assert abs(0.30 * bridging_fraction(r, 0.30) - (2 * r - 0.30)) > 0.1
assert bridging_fraction(r, 1.00) == 0 and 2 * r - 1.00 < 0

# Explicit sum over the number of defects
counts = np.arange(80)
p_grid = bridging_fraction(r, d)
p_sum = 1 - np.sum(poisson.pmf(counts, rho * area * d)
                   * (1 - p_grid)**counts)
P1 = bridge_probability(rho, area, r, d)
assert abs(p_sum - P1) < 5e-5

# Random placement of spheres in many devices
devices = 300000
sampled = {}
for thickness in (0.50, 0.70, 0.85):
    number = rng.poisson(rho * area * thickness, devices)
    owner = np.repeat(np.arange(devices), number)
    z = rng.uniform(0, thickness, number.sum())
    spans = (z - r <= 0) & (z + r >= thickness)
    failed = np.bincount(owner[spans], minlength=devices) > 0
    expected = bridge_probability(rho, area, r, thickness)
    error = np.sqrt(expected * (1 - expected) / devices)
    sampled[thickness] = failed.mean()
    assert abs(failed.mean() - expected) < 5 * error

# Pair integral by quadrature of the lateral overlap area
pair_integral = dblquad(
    lambda z2, z1: np.pi * (4 * r**2 - (z2 - z1)**2),
    0, d - r, r, d)[0]
N2 = mean_pairs(rho, area, r, d)
assert abs(rho**2 * area * pair_integral / N2 - 1) < 1e-9

# Full connectivity search at high density in a laterally periodic box
box, d_box, rho_box, trials = 6.0, 0.80, 0.20, 12000
pair_counts = np.zeros(trials)
extra = np.zeros(trials, dtype=bool)
for trial in range(trials):
    n = rng.poisson(rho_box * box**2 * d_box)
    if n == 0:
        continue
    xy = rng.uniform(0, box, (n, 2))
    z = rng.uniform(0, d_box, n)
    delta = xy[:, None, :] - xy[None, :, :]
    delta -= box * np.round(delta / box)
    distance2 = np.sum(delta**2, axis=2) + (z[:, None] - z[None, :])**2
    touch = distance2 <= 4 * r**2
    bottom = z <= r
    top = z >= d_box - r
    single = np.any(bottom & top)
    pairs = touch[np.ix_(bottom & ~top, top & ~bottom)].sum()
    labels = connected_components(touch, directed=False)[1]
    connected = bool(set(labels[bottom]) & set(labels[top]))
    assert connected == bool(single or pairs > 0)
    pair_counts[trial] = pairs
    extra[trial] = connected and not single
N2_box = mean_pairs(rho_box, box**2, r, d_box)
pair_error = pair_counts.std(ddof=1) / np.sqrt(trials)
assert abs(pair_counts.mean() - N2_box) < 5 * pair_error
N1_box = rho_box * box**2 * (2 * r - d_box)
extra_bound_box = np.exp(-N1_box) * N2_box
extra_error = np.sqrt(extra.mean() * (1 - extra.mean()) / trials)
assert 0 < extra.mean() < extra_bound_box + 5 * extra_error

# Main example
width = 2 * r - d
N1 = rho * area * width
rho63 = 1 / (area * width)
extra_bound = np.exp(-N1) * N2
assert extra_bound < 0.001 * P1

# Thickness roughness that is slow on the scale of r, in a device spanning
# many correlation lengths: average the local window width
roughness = 0.10
mean_width = quad(lambda t: window_width(r, t) * norm.pdf(t, d, roughness),
                  0, d + 8 * roughness, points=[r, 2 * r])[0]
P_rough = -np.expm1(-rho * area * mean_width)

# Device-to-device density variation with a gamma distribution of mean rho
shape = 2.0
P_gamma = 1 - (1 + N1 / shape)**(-shape)
P_gamma_integral = quad(
    lambda s: -np.expm1(-N1 * s) * gamma.pdf(s, shape, scale=1 / shape),
    0, np.inf)[0]
assert abs(P_gamma - P_gamma_integral) < 1e-7

# Largest possible enlargement of the area by spheres centred outside its edge
edge_bound = (4 * side * r + np.pi * r**2) / area

# Direct tunnelling through the intact film, rough estimate (likely low: no electron confinement or WKB prefactor)
voltage, barrier_eV, mass_ratio = 0.5, 3.1, 0.5
permittivity_ratio, attempt_rate = 3.9, 5e13
field = voltage / (d * 1e-9)
mass = mass_ratio * const.m_e
phi = barrier_eV * const.e
drop = voltage * const.e
wkb_exponent = (4 * np.sqrt(2 * mass) / (3 * const.hbar * const.e * field)
                * (phi**1.5 - (phi - drop)**1.5))
wkb_integral = quad(
    lambda x: 2 * d * 1e-9 * np.sqrt(2 * mass * (phi - drop * x))
    / const.hbar, 0, 1)[0]
assert abs(wkb_exponent / wkb_integral - 1) < 1e-9
transmission = np.exp(-wkb_exponent)
sheet_density = permittivity_ratio * const.epsilon_0 * field / const.e
leak_density = const.e * sheet_density * attempt_rate * transmission
leak_current = leak_density * area * 1e-18
channel_current = 2 * const.e**2 / const.h * voltage

print(f"Oxide thickness d = {d:.2f} nm")
print(f"Defect radius r = {r:.2f} nm")
print(f"Device side = {side:.0f} nm; area A = {area:.0f} nm^2")
print(f"Defect density rho = {rho_cm3:.1e} cm^-3")
print(f"Defect density rho = {rho:.1e} nm^-3")
print(f"Bridging window from z = {d-r:.2f} nm to z = {r:.2f} nm")
print(f"Window width 2r-d = {width:.2f} nm")
print(f"Mean number of all defects = {rho*area*d:.3f}")
print(f"Bridging chance of one defect = {width/d:.4f}")
print(f"Mean number of bridging defects N1 = {N1:.4f}")
print(f"Single-defect probability P1 = {P1:.4f}")
print(f"P1 from explicit Poisson sum = {p_sum:.4f}")
print(f"P1 from random placement = {sampled[0.70]:.4f}")
print(f"Number of sampled devices = {devices}")
print(f"Density for P1 = 1-1/e: {rho63*NM3_PER_CM3:.2e} cm^-3")
for thickness in (0.50, 0.60, 0.70, 0.80, 0.90):
    value = bridge_probability(rho, area, r, thickness)
    print(f"Scan: d = {thickness:.2f} nm, P1 = {abs(value):.4f}")
print(f"Mean number of joining pairs N2 = {N2:.2e}")
print(f"Ratio N2/N1 = {N2/N1:.2e}")
print(f"Bound on probability added by pairs = {extra_bound:.2e}")
print(f"Dense test: d = {d_box:.2f} nm, rho = {rho_box:.2f} nm^-3")
print(f"Dense test: box side = {box:.1f} nm, trials = {trials}")
print(f"Dense test: N2 formula = {N2_box:.4f}")
print(f"Dense test: N2 sampled = {pair_counts.mean():.4f}")
print(f"Dense test: standard error of N2 = {pair_error:.4f}")
print(f"Dense test: added probability sampled = {extra.mean():.4f}")
print(f"Dense test: added probability bound = {extra_bound_box:.4f}")
for radius in (0.40, 0.50):
    value = bridge_probability(rho, area, radius, d)
    print(f"Radius changed to {radius:.2f} nm: P1 = {value:.4f}")
for thickness in (0.65, 0.75):
    value = bridge_probability(rho, area, r, thickness)
    print(f"Thickness changed to {thickness:.2f} nm: P1 = {value:.4f}")
print(f"Thickness roughness (rms) = {roughness:.2f} nm")
print(f"Mean window width with roughness = {mean_width:.4f} nm")
print(f"P1 with slow roughness averaged within each device = {P_rough:.4f}")
print(f"Gamma shape for density variation = {shape:.1f}")
print(f"P1 with density variation = {P_gamma:.4f}")
print(f"Upper bound on edge increase of N1 = {100*edge_bound:.2f} %")
print(f"Oxide voltage = {voltage:.2f} V")
print(f"Oxide field = {field/1e8:.2f} MV/cm")
print(f"Barrier = {barrier_eV:.1f} eV; mass = {mass_ratio:.2f} m_e")
print(f"Relative permittivity = {permittivity_ratio:.1f}")
print(f"Assumed attempt rate = {attempt_rate:.1e} s^-1")
print(f"Sheet electron density = {sheet_density/1e4:.2e} cm^-2")
print(f"WKB exponent = {wkb_exponent:.2f}")
print(f"WKB transmission = {transmission:.2e}")
print(f"Tunnelling current density = {leak_density/1e4:.1e} A/cm^2")
print(f"Tunnelling current of device = {leak_current*1e6:.2f} uA")
print(f"Open-channel current if filled source states span the whole oxide voltage = {channel_current*1e6:.1f} uA")
print("success")
```

Running it gives:

```
Oxide thickness d = 0.70 nm
Defect radius r = 0.45 nm
Device side = 100 nm; area A = 10000 nm^2
Defect density rho = 2.0e+17 cm^-3
Defect density rho = 2.0e-04 nm^-3
Bridging window from z = 0.25 nm to z = 0.45 nm
Window width 2r-d = 0.20 nm
Mean number of all defects = 1.400
Bridging chance of one defect = 0.2857
Mean number of bridging defects N1 = 0.4000
Single-defect probability P1 = 0.3297
P1 from explicit Poisson sum = 0.3297
P1 from random placement = 0.3288
Number of sampled devices = 300000
Density for P1 = 1-1/e: 5.00e+17 cm^-3
Scan: d = 0.50 nm, P1 = 0.5507
Scan: d = 0.60 nm, P1 = 0.4512
Scan: d = 0.70 nm, P1 = 0.3297
Scan: d = 0.80 nm, P1 = 0.1813
Scan: d = 0.90 nm, P1 = 0.0000
Mean number of joining pairs N2 = 4.69e-05
Ratio N2/N1 = 1.17e-04
Bound on probability added by pairs = 3.14e-05
Dense test: d = 0.80 nm, rho = 0.20 nm^-3
Dense test: box side = 6.0 nm, trials = 12000
Dense test: N2 formula = 0.3253
Dense test: N2 sampled = 0.3193
Dense test: standard error of N2 = 0.0058
Dense test: added probability sampled = 0.1184
Dense test: added probability bound = 0.1584
Radius changed to 0.40 nm: P1 = 0.1813
Radius changed to 0.50 nm: P1 = 0.4512
Thickness changed to 0.65 nm: P1 = 0.3935
Thickness changed to 0.75 nm: P1 = 0.2592
Thickness roughness (rms) = 0.10 nm
Mean window width with roughness = 0.2004 nm
P1 with slow roughness averaged within each device = 0.3303
Gamma shape for density variation = 2.0
P1 with density variation = 0.3056
Upper bound on edge increase of N1 = 1.81 %
Oxide voltage = 0.50 V
Oxide field = 7.14 MV/cm
Barrier = 3.1 eV; mass = 0.50 m_e
Relative permittivity = 3.9
Assumed attempt rate = 5.0e+13 s^-1
Sheet electron density = 1.54e+13 cm^-2
WKB exponent = 8.56
WKB transmission = 1.92e-04
Tunnelling current density = 2.4e+04 A/cm^2
Tunnelling current of device = 2.36 uA
Open-channel current if filled source states span the whole oxide voltage = 38.7 uA
success
```
